# Ewald forces on ions and their two separate sum rules: test program

```python
"""Ewald forces on ions in a periodic cell (Hartree atomic units).

Result under test, with d = tau_i - tau_j + R and splitting parameter eta:
  F_real_i = Z_i sum_{j!=i} Z_j sum_R
             [erfc(eta d)/d + 2 eta/sqrt(pi) exp(-eta^2 d^2)] dvec/d^2
  F_rec_i  = (4 pi Z_i/Omega) sum_{G!=0} Gvec exp(-G^2/(4 eta^2))/G^2
             * sum_j Z_j sin(G.(tau_i - tau_j))
Each part sums to zero over the ions. Z: ion charges, tau: positions,
R: lattice vectors, G: reciprocal vectors, Omega: cell volume.
A uniform background neutralizes the cell; the mean potential is zero.
"""
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants

cell = np.array([[6.0, 0.0, 0.0], [1.0, 5.0, 0.0], [0.0, 0.0, 7.0]])
charges = np.array([1.0, 3.0, 4.0])
positions = np.array([[0.4, 0.3, 0.5], [2.9, 1.6, 2.6], [4.4, 3.9, 5.0]])
volume = abs(np.linalg.det(cell))
recip = 2 * np.pi * np.linalg.inv(cell).T
n_ions = len(charges)


def lattice_points(basis, cutoff):
    """All integer combinations of the basis rows with length <= cutoff."""
    dual = np.linalg.inv(basis).T
    nmax = np.ceil(np.linalg.norm(dual, axis=1) * cutoff).astype(int)
    grids = np.meshgrid(*[np.arange(-n, n + 1) for n in nmax], indexing="ij")
    points = np.stack([g.ravel() for g in grids], axis=1) @ basis
    return points[np.linalg.norm(points, axis=1) <= cutoff]


def ewald_sets(eta):
    """Converged sets of R and of nonzero G."""
    r_set = lattice_points(cell, 6.5 / eta + 9.0)
    g_set = lattice_points(recip, 13.0 * eta)
    return r_set, g_set[np.linalg.norm(g_set, axis=1) > 1e-9]


def energy_real(pos, eta, r_set):
    total = 0.0
    for i in range(n_ions):
        for j in range(n_ions):
            d = np.linalg.norm(pos[i] - pos[j] + r_set, axis=1)
            d = d[d > 1e-9]
            total += 0.5 * charges[i] * charges[j] * np.sum(erfc(eta * d) / d)
    return total


def energy_recip(pos, eta, g_set):
    g2 = np.sum(g_set**2, axis=1)
    structure = charges @ np.exp(1j * pos @ g_set.T)
    weight = np.exp(-g2 / (4 * eta**2)) / g2
    return 2 * np.pi / volume * np.sum(weight * np.abs(structure)**2)


def energy_const(eta):
    return (-eta / np.sqrt(np.pi) * np.sum(charges**2)
            - np.pi * np.sum(charges)**2 / (2 * volume * eta**2))


def screened_terms(d, eta):
    return (erfc(eta * d) / d,
            2 * eta / np.sqrt(np.pi) * np.exp(-(eta * d)**2))


def force_real(pos, eta, r_set):
    force = np.zeros((n_ions, 3))
    for i in range(n_ions):
        for j in range(n_ions):
            if i != j:
                vec = pos[i] - pos[j] + r_set
                d = np.linalg.norm(vec, axis=1)
                factor = sum(screened_terms(d, eta)) / d**2
                force[i] += charges[i] * charges[j] * (factor @ vec)
    return force


def force_recip(pos, eta, g_set):
    g2 = np.sum(g_set**2, axis=1)
    phases = np.exp(1j * pos @ g_set.T)
    structure = charges @ phases
    weight = np.exp(-g2 / (4 * eta**2)) / g2
    sines = np.imag(phases * np.conj(structure))
    return 4 * np.pi / volume * charges[:, None] * ((sines * weight) @ g_set)


def minus_gradient(energy, pos, h=0.01):
    """Fourth-order central differences of an energy function."""
    result = np.zeros_like(pos)
    for index in np.ndindex(*pos.shape):
        step = np.zeros_like(pos)
        step[index] = h
        near = energy(pos + step) - energy(pos - step)
        far = energy(pos + 2 * step) - energy(pos - 2 * step)
        result[index] = -(8 * near - far) / (12 * h)
    return result


def layer_potential(r):
    """Zero-mean periodic potential of a unit charge and its gradient.

    The Poisson series is summed in closed form along the third axis,
    which is perpendicular to the base; no splitting parameter enters.
    """
    c = cell[2, 2]
    s = r[2] % c
    g = lattice_points(recip[:2, :2], 40.0 / min(s, c - s))
    k = np.linalg.norm(g, axis=1)
    g, k = g[k > 1e-9], k[k > 1e-9]
    up, down = np.exp(-k * s), np.exp(-k * (c - s))
    denom = 1 - np.exp(-k * c)
    profile = c / (2 * k) * (up + down) / denom
    slope = c / 2 * (down - up) / denom
    phase = g @ r[:2]
    x = s / c
    value = np.sum(profile * np.cos(phase)) + c**2 / 2 * (x**2 - x + 1 / 6)
    grad_xy = -(profile * np.sin(phase)) @ g
    grad_z = np.sum(slope * np.cos(phase)) + c * (2 * x - 1) / 2
    scale = 4 * np.pi / volume
    return scale * value, scale * np.append(grad_xy, grad_z)


# Reference energy and forces without a splitting parameter.
def self_potential(h):
    return layer_potential(np.array([0.0, 0.0, h]))[0] - 1 / h


# The potential minus 1/h is even in h: remove its h^2 term.
xi = (4 * self_potential(0.1) - self_potential(0.2)) / 3
layer_energy = 0.5 * xi * np.sum(charges**2)
layer_force = np.zeros((n_ions, 3))
for i in range(n_ions):
    for j in range(n_ions):
        if i != j:
            v, grad = layer_potential(positions[i] - positions[j])
            layer_energy += 0.5 * charges[i] * charges[j] * v
            layer_force[i] -= charges[i] * charges[j] * grad


def show(label, vec, unit):
    print(f"{label}: " + " ".join(f"{x:.6f}" for x in vec) + f" {unit}")


for k in range(3):
    show(f"cell vector {k + 1}", cell[k], "bohr")
print(f"cell volume: {volume:.3f} bohr^3")
for k in range(n_ions):
    show(f"ion {k + 1}, Z = {charges[k]:.0f}, position", positions[k], "bohr")

shift = np.array([0.37, -0.81, 1.23])
real_parts = {}
for eta in (0.3, 0.4, 0.6):
    r_set, g_set = ewald_sets(eta)
    e_real = energy_real(positions, eta, r_set)
    e_rec = energy_recip(positions, eta, g_set)
    e_total = e_real + e_rec + energy_const(eta)
    f_real = force_real(positions, eta, r_set)
    f_rec = force_recip(positions, eta, g_set)
    real_parts[eta] = f_real

    # Each force part is minus the gradient of its own energy part.
    fd_real = minus_gradient(lambda p: energy_real(p, eta, r_set), positions)
    fd_rec = minus_gradient(lambda p: energy_recip(p, eta, g_set), positions)
    fd_error = max(np.abs(fd_real - f_real).max(),
                   np.abs(fd_rec - f_rec).max())
    assert fd_error < 1e-6

    # Separate sum rules and separate invariance under a rigid shift.
    net_real = np.abs(f_real.sum(axis=0)).max()
    net_rec = np.abs(f_rec.sum(axis=0)).max()
    assert net_real < 1e-12 and net_rec < 1e-12
    assert np.abs(f_real).max() > 1e-3 and np.abs(f_rec).max() > 1e-3
    assert abs(energy_real(positions + shift, eta, r_set) - e_real) < 1e-10
    assert abs(energy_recip(positions + shift, eta, g_set) - e_rec) < 1e-10

    # Totals agree with the reference; the energy tolerance covers the
    # fourth-order remainder of the extrapolated self potential.
    assert np.abs(f_real + f_rec - layer_force).max() < 1e-9
    assert abs(e_total - layer_energy) < 1e-4

    if eta > 0.35:
        print(f"--- eta = {eta} 1/bohr")
        print(f"E_real: {e_real:.6f} Ha")
        print(f"E_rec: {e_rec:.6f} Ha")
        print(f"E_const: {energy_const(eta):.6f} Ha")
        print(f"E total: {e_total:.6f} Ha")
        for k in range(n_ions):
            show(f"F_real ion {k + 1}", f_real[k], "Ha/bohr")
        for k in range(n_ions):
            show(f"F_rec ion {k + 1}", f_rec[k], "Ha/bohr")
        print(f"largest net component, real: {net_real:.1e} Ha/bohr")
        print(f"largest net component, rec: {net_rec:.1e} Ha/bohr")
        print(f"largest finite-difference error: {fd_error:.1e} Ha/bohr")

# The parts themselves do depend on eta.
assert np.abs(real_parts[0.4] - real_parts[0.6]).max() > 1e-3

print("--- totals and reference without eta")
total_force = f_real + f_rec
to_ev_ang = (physical_constants["Hartree energy in eV"][0]
             / (physical_constants["Bohr radius"][0] * 1e10))
for k in range(n_ions):
    show(f"F total ion {k + 1}", total_force[k], "Ha/bohr")
for k in range(n_ions):
    show(f"F total ion {k + 1}", total_force[k] * to_ev_ang, "eV/angstrom")
print(f"layer-sum energy: {layer_energy:.6f} Ha")
print("largest force difference to layer sum: "
      f"{np.abs(total_force - layer_force).max():.1e} Ha/bohr")

eta = 0.4
r_set, g_set = ewald_sets(eta)
print("--- single terms, eta = 0.4 1/bohr")
d12 = np.linalg.norm(positions[0] - positions[1])
term_erfc, term_gauss = screened_terms(d12, eta)
z12 = charges[0] * charges[1]
print(f"distance ions 1-2, R = 0: {d12:.6f} bohr")
print(f"erfc(eta d)/d: {term_erfc:.6f} 1/bohr")
print(f"2 eta/sqrt(pi) exp(-eta^2 d^2): {term_gauss:.6f} 1/bohr")
print(f"screened pair force: {z12 * (term_erfc + term_gauss) / d12:.6f} Ha/bohr")
print(f"bare pair force Z1 Z2/d^2: {z12 / d12**2:.6f} Ha/bohr")
one_g = recip[2:3]
single = force_recip(positions, eta, one_g)
assert np.abs(single.sum(axis=0)).max() < 1e-13
assert np.abs(single).max() > 1e-3
print(f"G along z: {one_g[0, 2]:.6f} 1/bohr")
show("z force from this one G, ions 1 2 3", single[:, 2], "Ha/bohr")

print("--- truncated real-space sums, eta = 0.4 1/bohr")
only_home = np.zeros((1, 3))
crude = force_real(positions, eta, only_home)
crude_net = np.abs(crude.sum(axis=0)).max()
crude_error = np.abs(crude - real_parts[eta]).max()
assert crude_net < 1e-13 and crude_error > 1e-3
print(f"R = 0 only, largest net component: {crude_net:.1e} Ha/bohr")
print(f"R = 0 only, largest force error: {crude_error:.6f} Ha/bohr")

one_sided = np.array([np.zeros(3), cell[0]])
lopsided_net = force_real(positions, eta, one_sided).sum(axis=0)
gradient_net = minus_gradient(
    lambda p: energy_real(p, eta, one_sided), positions).sum(axis=0)
assert np.abs(lopsided_net).max() > 1e-3
assert np.abs(gradient_net).max() < 1e-8
show("R = 0 and +a1, net of force formula", lopsided_net, "Ha/bohr")
print("R = 0 and +a1, largest net of energy gradient: "
      f"{np.abs(gradient_net).max():.1e} Ha/bohr")

print("done: every assertion held")
```

Output:

```
cell vector 1: 6.000000 0.000000 0.000000 bohr
cell vector 2: 1.000000 5.000000 0.000000 bohr
cell vector 3: 0.000000 0.000000 7.000000 bohr
cell volume: 210.000 bohr^3
ion 1, Z = 1, position: 0.400000 0.300000 0.500000 bohr
ion 2, Z = 3, position: 2.900000 1.600000 2.600000 bohr
ion 3, Z = 4, position: 4.400000 3.900000 5.000000 bohr
--- eta = 0.4 1/bohr
E_real: 0.400161 Ha
E_rec: 0.501487 Ha
E_const: -8.859565 Ha
E total: -7.957917 Ha
F_real ion 1: -0.031126 -0.005006 -0.012359 Ha/bohr
F_real ion 2: -0.079115 0.040502 -0.210513 Ha/bohr
F_real ion 3: 0.110241 -0.035496 0.222873 Ha/bohr
F_rec ion 1: -0.020106 0.004526 0.004592 Ha/bohr
F_rec ion 2: -0.113528 0.032956 -0.277828 Ha/bohr
F_rec ion 3: 0.133633 -0.037482 0.273236 Ha/bohr
largest net component, real: 5.6e-17 Ha/bohr
largest net component, rec: 2.8e-17 Ha/bohr
largest finite-difference error: 1.4e-10 Ha/bohr
--- eta = 0.6 1/bohr
E_real: 0.016680 Ha
E_rec: 2.156536 Ha
E_const: -10.131132 Ha
E total: -7.957917 Ha
F_real ion 1: -0.004804 -0.001851 -0.003159 Ha/bohr
F_real ion 2: -0.006294 0.004941 -0.021737 Ha/bohr
F_real ion 3: 0.011097 -0.003090 0.024896 Ha/bohr
F_rec ion 1: -0.046428 0.001371 -0.004609 Ha/bohr
F_rec ion 2: -0.186349 0.068517 -0.466604 Ha/bohr
F_rec ion 3: 0.232777 -0.069888 0.471213 Ha/bohr
largest net component, real: 3.5e-18 Ha/bohr
largest net component, rec: 2.8e-17 Ha/bohr
largest finite-difference error: 1.1e-10 Ha/bohr
--- totals and reference without eta
F total ion 1: -0.051231 -0.000480 -0.007768 Ha/bohr
F total ion 2: -0.192643 0.073458 -0.488341 Ha/bohr
F total ion 3: 0.243874 -0.072978 0.496109 Ha/bohr
F total ion 1: -2.634420 -0.024696 -0.399438 eV/angstrom
F total ion 2: -9.906105 3.777357 -25.111526 eV/angstrom
F total ion 3: 12.540525 -3.752660 25.510964 eV/angstrom
layer-sum energy: -7.957919 Ha
largest force difference to layer sum: 1.9e-16 Ha/bohr
--- single terms, eta = 0.4 1/bohr
distance ions 1-2, R = 0: 3.514257 bohr
erfc(eta d)/d: 0.013322 1/bohr
2 eta/sqrt(pi) exp(-eta^2 d^2): 0.062568 1/bohr
screened pair force: 0.064784 Ha/bohr
bare pair force Z1 Z2/d^2: 0.242915 Ha/bohr
G along z: 0.897598 1/bohr
z force from this one G, ions 1 2 3: 0.005190 -0.135582 0.130392 Ha/bohr
--- truncated real-space sums, eta = 0.4 1/bohr
R = 0 only, largest net component: 2.8e-17 Ha/bohr
R = 0 only, largest force error: 0.169336 Ha/bohr
R = 0 and +a1, net of force formula: 0.021732 -0.009245 -0.013096 Ha/bohr
R = 0 and +a1, largest net of energy gradient: 5.8e-15 Ha/bohr
done: every assertion held
```
